# Poole-Frenkel lowering for an aluminium acceptor in 4H-SiC

An aluminium acceptor in 4H-SiC holds its hole with an energy of about 0.2 eV, roughly eight times the thermal energy at room temperature. In a weak field the hole therefore has a substantial barrier to climb. Near a reverse-biased junction, however, the field can reach 1 MV/cm. Such a field tilts the potential around the acceptor and opens a lower way out on one side. Is this a small correction to 0.2 eV, or does it change the nature of the escape?

## The estimate on the back of an envelope

When the hole leaves, it leaves behind a negative ion, which pulls it back with a screened Coulomb force. The applied field pulls it away. The top of the barrier lies where the two forces balance.

The Coulomb energy of two elementary charges is 14.4 eV Å divided by their distance. Take a relative permittivity of about 9.7, and the strength of the attraction becomes

$$K=\frac{14.4}{9.7}\approx1.48\ \text{eV Å}.$$

A field of 1 MV/cm exerts a force of 0.01 eV/Å on the hole. The forces balance when $K/r^2=0.01$ eV/Å, so

$$r_s=\sqrt{\frac{1.48}{0.01}}\ \text{Å}\approx12\ \text{Å}.$$

At this distance the Coulomb energy is $-1.48/12.2\approx-0.12$ eV. The field has contributed $-0.01\times12.2\approx-0.12$ eV as well. The top of the barrier therefore lies about 0.24 eV below the zero-field band edge, while the bound level lies about 0.2 eV below it. The lowering is as large as the ionization energy itself.

## The controlled derivation

**Potential and signs.** Atomic units are used in the algebra: $\hbar=e=m_e=4\pi\varepsilon_0=1$. Hole energy is counted upward, with its zero at the valence-band edge at the ion's position when the applied field is absent. The field $F>0$ pushes holes toward $+z$. The ion is a point charge $-1$ in a linear dielectric of relative permittivity $\varepsilon$, taken as isotropic at first. The potential energy of the hole is

$$U(\mathbf r)=-\frac{1}{\varepsilon r}-Fz .$$

The first term needs a charged centre after emission. An acceptor meets this condition, since it is neutral with its hole and negative without it.

**The pass.** On the positive $z$ axis, $r=z$ and

$$\frac{dU}{dz}=\frac{1}{\varepsilon z^2}-F .$$

Setting this to zero gives

$$r_s=\frac{1}{\sqrt{\varepsilon F}} .$$

The second derivative, $-2/(\varepsilon z^3)$, is negative, so this is a maximum along the axis. For a small sideways displacement $\rho$,

$$-\frac{1}{\varepsilon\sqrt{z^2+\rho^2}}\approx-\frac{1}{\varepsilon z}+\frac{\rho^2}{2\varepsilon z^3},$$

so the energy rises sideways. The point is a saddle, like a mountain pass.

For its energy, note that

$$\frac{1}{\varepsilon r_s}=\frac{\sqrt{\varepsilon F}}{\varepsilon}=\sqrt{\frac F\varepsilon},\qquad
Fr_s=\frac{F}{\sqrt{\varepsilon F}}=\sqrt{\frac F\varepsilon}.$$

The Coulomb and field terms contribute equally, which is the origin of the factor 2:

$$U_s=-\Delta,\qquad \Delta=2\sqrt{\frac F\varepsilon}.$$

**No lower way out.** Any path from the ion to large distance crosses the sphere $r=r_s$. On that sphere

$$U=-\frac{1}{\varepsilon r_s}-Fr_s\cos\theta\ \ge\ -\frac{1}{\varepsilon r_s}-Fr_s=-\Delta ,$$

because $\cos\theta\le1$. Every path must therefore reach at least the energy $-\Delta$, and the path along the axis reaches no more than that.

**The classical barrier.** If the bound level stays at $-E_I$, the height still to be climbed is $-\Delta-(-E_I)=E_I-\Delta$. It vanishes at the field $F_c$ for which

$$2\sqrt{\frac{F_c}{\varepsilon}}=E_I
\quad\Longrightarrow\quad F_c=\frac{\varepsilon E_I^2}{4}.$$

For use with eV and Å, $1/\varepsilon$ is replaced by $K$, and $F$ by the force on the hole:

$$r_s=\sqrt{K/F},\qquad \Delta=2\sqrt{KF},\qquad F_c=E_I^2/(4K).$$

**Which permittivity?** 4H-SiC is uniaxial. Its permittivity is about $\varepsilon_\perp=9.7$ across the $c$ axis and $\varepsilon_\parallel=10$ along it. With $z$ along $c$, the potential $\phi$ of a unit positive charge obeys

$$\varepsilon_\perp(\partial_x^2+\partial_y^2)\phi+\varepsilon_\parallel\partial_z^2\phi=-4\pi\delta(\mathbf r).$$

Put $x=\sqrt{\varepsilon_\perp}\,x'$, $y=\sqrt{\varepsilon_\perp}\,y'$ and $z=\sqrt{\varepsilon_\parallel}\,z'$. The left side becomes the ordinary Laplacian in the primed coordinates, and the delta function acquires the factor $1/(\varepsilon_\perp\sqrt{\varepsilon_\parallel})$. Hence

$$\phi=\frac{1}{\varepsilon_\perp\sqrt{\varepsilon_\parallel}\,r'}
=\frac{1}{\sqrt{\varepsilon_\perp\varepsilon_\parallel\rho^2+\varepsilon_\perp^2z^2}} .$$

On the $c$ axis this is $1/(\varepsilon_\perp z)$. A field along $c$ therefore brings in the permittivity *across* $c$. In the basal plane the potential is $1/(\sqrt{\varepsilon_\perp\varepsilon_\parallel}\,\rho)$, so a field in that plane brings in $\sqrt{\varepsilon_\perp\varepsilon_\parallel}$. The argument about escape paths survives if the sphere is replaced by the ellipsoid of constant $\phi$ through the saddle, since the axis along the field is where that ellipsoid reaches farthest in the field direction.

## The numbers at 1 MV/cm

For a field along $c$,

$$\Delta=2\sqrt{1.485\times0.01}\ \text{eV}=0.244\ \text{eV},
\qquad \frac{\Delta}{E_I}=\frac{0.244}{0.20}=1.22 .$$

The classical barrier would be $0.20-0.244=-0.044$ eV. A negative value is not a negative activation energy. It means that the level lies above the pass, so that there is no classical barrier left. This happens above

$$F_c=\frac{0.20^2}{4\times1.485}\ \text{eV/Å}\approx0.0067\ \text{eV/Å},$$

which corresponds to 0.67 MV/cm.

The lowering is comparable to the ionization energy over the plausible range of $E_I$. With the field and permittivity held fixed, $\Delta/E_I$ is 1.35 for $E_I=0.18$ eV and 1.02 for $E_I=0.24$ eV. At the upper value the level and the pass nearly coincide, so even a small shift of the level decides whether a classical barrier survives. Turning the field into the basal plane changes $\Delta$ by less than one per cent, to 0.242 eV.

The screening could matter more. The static permittivity includes the response of the lattice ions. If they did not respond at all, a high-frequency value of about 6.6 would apply, and $\Delta$ would rise to about 0.30 eV with $E_I$ held fixed. That limit strengthens the conclusion.

## Where the exponential rate law stops

While a barrier of several $kT$ remains, lowering it by $\Delta$ multiplies the thermal emission rate along the field by $e^{\Delta/kT}$, if the prefactor is unchanged. At 300 K, $kT=0.0259$ eV. Used at 1 MV/cm, the formula would give a factor of $1.2\times10^4$. But removing the whole of $E_I$ yields a factor of just $e^{E_I/kT}=2.3\times10^3$. The larger number corresponds to a Boltzmann factor above one, and has no meaning as a rate of climbing a barrier.

At 0.1 MV/cm the law has a better footing. Since $\Delta\propto\sqrt F$, the lowering is $0.244/\sqrt{10}=0.077$ eV, and $0.20-0.077=0.123$ eV remains, or nearly five $kT$. The factor on the axis is then

$$e^b=19.7,\qquad b=\frac{\Delta}{kT}=\frac{0.0771}{0.02585}=2.98 .$$

Holes also leave in other directions. Along a ray with $\mu=\cos\theta>0$, the potential is $-1/(\varepsilon r)-F\mu r$. This is the axial problem with $F$ replaced by $F\mu$, so the lowering is $\Delta\sqrt\mu$. A simple model gives equal weight to all directions and leaves the rate unchanged in the backward half-space. The mean factor is

$$g=\frac12+\frac12\int_0^1e^{b\sqrt\mu}\,d\mu .$$

With $\mu=s^2$ and $d\mu=2s\,ds$, integration by parts gives

$$g=\frac12+\int_0^1 s\,e^{bs}\,ds
=\frac12+\frac{e^b}{b}-\frac{e^b-1}{b^2}
=\frac12+\frac{1+(b-1)e^b}{b^2}.$$

As $b\to0$ the last term tends to $1/2$ and $g\to1$, as it must. For $b=2.98$, $g=5.0$. In this model the axial formula overstates the rate at 0.1 MV/cm by a factor of about four, although the height of the lowest pass is the same in both descriptions. Both factors are classical. The sideways zero-point energy discussed below raises the pass at this field from $-0.077$ eV to about $-0.066$ eV for the fitted hydrogenic mass, and to about $-0.061$ eV for a transverse mass of 0.66. The axial factor then falls from 19.7 to between 11 and 13.

## What quantum mechanics changes

The classical picture places a level and a pass on one energy scale. It leaves out three things: the level shifts in the field, the hole can tunnel, and a hole crossing a narrow pass has zero-point energy sideways. All three depend on the mass, which $\Delta$ does not.

To size them, take a hydrogenic hole with

$$H=\frac{p^2}{2m}-\frac{1}{\varepsilon r}-Fz .$$

Measure length in units of $a=\varepsilon/m$. The kinetic and Coulomb terms then both carry the factor $m/\varepsilon^2$, and

$$H=\frac{m}{\varepsilon^2}\left(\frac{p'^2}{2}-\frac1{r'}-fz'\right),
\qquad f=\frac{Fa}{m/\varepsilon^2}=\frac{F\varepsilon^3}{m^2}.$$

The zero-field ground state of the bracket is $-1/2$, so $E_I=m/(2\varepsilon^2)$. Fitting the mass to the ionization energy gives $m=2\varepsilon^2E_I$, hence

$$a=\frac{1}{2\varepsilon E_I},\qquad f=\frac{F}{4\varepsilon E_I^2}.$$

With $\varepsilon=9.7$, the numbers are $m=1.38$ electron masses, $a=1.485/0.40=3.7$ Å and $f=0.0928$. The classical threshold $F_c$ corresponds to $f=1/16=0.0625$.

**The level shift.** In these scaled units, with primes dropped, the ground state is $\psi_0\propto e^{-r}$. The first-order correction $\psi_1$ obeys $(H_0+\tfrac12)\psi_1=fz\psi_0$. Its solution is $\psi_1=fG\psi_0$ with $G=z(1+r/2)$. To verify this, use $\nabla\psi_0=-(\mathbf r/r)\psi_0$, which gives

$$(H_0+\tfrac12)G\psi_0=\left(-\tfrac12\nabla^2G+\partial_rG\right)\psi_0
=\left(-\frac zr+\frac zr+z\right)\psi_0=z\psi_0 .$$

The second-order energy follows from $\langle z^2\rangle=\langle r^2\rangle/3=1$ and $\langle z^2r\rangle=\langle r^3\rangle/3=5/2$:

$$E_2=-f^2\left\langle z^2\left(1+\frac r2\right)\right\rangle
=-f^2\left(1+\frac54\right)=-\frac94f^2 .$$

One scaled energy unit is $2E_I=0.40$ eV, so the shift is $-2.25\times0.0928^2\times0.40\approx-0.008$ eV. The full calculation described next gives $-0.0095$ eV. The level moves down to $-0.21$ eV, still above the classical pass at $-0.244$ eV.

**The lifetime.** A decaying state has the complex energy $E-i\Gamma/2$, since $|e^{-i(E-i\Gamma/2)t}|^2=e^{-\Gamma t}$. Its outgoing wave does not fall off with distance in the manner of a bound state, which makes it awkward to represent in a finite basis. Replacing $r$ by $re^{i\alpha}$ cures this. Far along the field the outgoing wave has the leading factor

$$\exp\left[\tfrac{2i}{3}\sqrt{2f}\,z^{3/2}\right]
\longrightarrow
\exp\left[\tfrac{2i}{3}\sqrt{2f}\,z^{3/2}e^{3i\alpha/2}\right],$$

whose magnitude falls as $\exp[-\frac23\sqrt{2f}\,z^{3/2}\sin(3\alpha/2)]$. On the opposite side the wave keeps its decay as long as $\cos(3\alpha/2)>0$, so $0<\alpha<\pi/3$ serves both sides. The complex energy is then an ordinary eigenvalue of

$$H_\alpha=e^{-2i\alpha}\frac{p^2}{2}-\frac{e^{-i\alpha}}r-fe^{i\alpha}z .$$

Diagonalization in a basis of Laguerre functions and spherical harmonics gives $\Gamma=0.0041$ eV at 1 MV/cm. The lifetime $\hbar/\Gamma$ is about 160 fs. Changing $\alpha$ from 0.4 to 0.5 changes the width by a relative $10^{-10}$. Reducing the basis from 288 to 162 functions changes it by a relative $10^{-5}$. These figures measure numerical convergence and not the accuracy of the hydrogenic model.

The lifetime is far more sensitive than $\Delta$. For $E_I=0.24$ eV, with the mass fitted again, it rises to 1400 fs at the same field. For $E_I=0.20$ eV at half the field it is about 53,000 fs.

**The width of the pass.** The sideways expansion above gives a spring constant $k=1/(\varepsilon r_s^3)$ at the saddle. Two sideways oscillators, each with zero-point energy $\omega/2$, raise the pass by about $\omega=\sqrt{k/m}$. In ordinary units $\hbar^2/m=Ka$, so

$$\hbar\omega=K\sqrt{\frac{a}{r_s^3}}
=1.485\sqrt{\frac{3.71}{12.18^3}}\ \text{eV}\approx0.067\ \text{eV}.$$

This is not small beside the 0.034 eV by which the shifted level clears the classical pass. A better estimate finds the lowest sideways energy $w(z)$ numerically at each $z$ and takes the maximum of $w(z)-Fz$. It treats the sideways motion as adjusting fully while the hole advances. The pass then lies at $-0.182$ eV, about 0.027 eV *above* the shifted level.

The classical barrier has gone, but in this estimate a barrier of about one $kT$ remains for the quantum hole. The lifetime shows how little it holds back in this isotropic model: escape takes a fraction of a picosecond without any thermal energy. With the level and everything else held fixed, halving the transverse mass raises the remaining barrier to 0.05 eV, and doubling it reduces the barrier to 0.01 eV. An anisotropic mass therefore matters for the threshold, though not for $\Delta$.

It matters for the lifetime too. The fitted mass of 1.38 is not a band mass of 4H-SiC, where the hole mass is roughly 0.66 across $c$ and 1.75 along it. With these masses, and the zero-field level held at 0.20 eV by a short-range attraction near the ion, modelled as a Gaussian well of range 1 to 3 Å, the lifetime for a field along $c$ lengthens by a factor of about three, to between 0.44 and 0.47 ps. The lighter transverse mass lifts the confined pass to about $-0.157$ eV, so the remaining barrier is about 0.05 eV, nearly two $kT$. This is still a single-band model.

## Beside a real junction

The ionization energy and permittivities used here are rough values for aluminium in 4H-SiC. A field of 1 MV/cm is about a third of a rough breakdown field of 3 MV/cm. In a one-sided junction with $10^{17}$ acceptors per cm³, all ionized in the depleted layer, a peak field of 1 MV/cm gives a depletion width of about 5500 Å. The field changes by just 0.2% over the 12 Å to the pass, and one neighbouring ion at the mean spacing of 215 Å contributes about 0.003 MV/cm. Randomly placed ions together give a fluctuating field with a median near 0.017 MV/cm, still under 2% of 1 MV/cm. A uniform field is thus a good local approximation. What a real junction breaks is the assumption of the same field for every acceptor. In this uniformly doped layer the field falls linearly to zero, so it exceeds 0.67 MV/cm only in the third of the layer nearest the junction. Halfway through, $\Delta$ has fallen to $0.244/\sqrt2=0.17$ eV, and a classical barrier of 0.03 eV has returned.

There is a further limit. A built-in voltage of about 3 V already depletes this layer to a depth of about 1800 Å before any reverse bias is applied. That is the same third in which the field later exceeds 0.67 MV/cm. Acceptors there have normally lost their holes before the strong field arrives, so at this bias the escape without a classical barrier applies to a hole captured there afterwards, and not to the first emptying of the layer. The coincidence depends on the bias. Suppose the voltage is stepped faster than the acceptors empty, so that only the ionized fraction, roughly 14% at 300 K, carries charge beyond 1800 Å. The field at that depth is then about 0.3 MV/cm for a final peak of 1 MV/cm, but about 0.7 MV/cm for a final peak of 2 MV/cm. At such higher biases neutral acceptors can meet a field above $F_c$.

The result concerns how quickly a neutral acceptor gives up its hole once the field is applied. It does not imply that acceptors are fully ionized in a neutral $p$-type region, where the field is small.

The isolated-ion picture also has a lower limit in field. As $F$ decreases, the pass moves outward as $1/\sqrt F$. It reaches half the mean acceptor spacing, about 108 Å, when $F=1.485/108^2$ eV/Å, or about 0.013 MV/cm. For randomly placed acceptors the nearest neighbour is on average only about 120 Å away, and half that distance is reached near 0.04 MV/cm. Around these fields and below them, neighbouring ions help to shape the pass. At 1 MV/cm the weaker point is the bound state itself. Its orbit radius of 3.7 Å is on the scale of atomic distances, where the potential near the aluminium atom and the coupled valence bands matter. The hydrogenic lifetime is therefore only a rough indication, and its error has not been estimated here. The lowering of 0.24 eV is set at 12 Å, farther out, and contains neither the mass nor the orbit.

The numerical output below lists the main inputs and results.

## Table of computed values

```
field F: 1 MV/cm
ionization energy E_I, rough: 0.2 eV
permittivity across c, rough: 9.7
permittivity along c, rough: 10
Coulomb constant e^2/(4 pi eps0): 14.4 eV angstrom
force on hole at F: 0.01 eV/angstrom
distance of pass r_s: 12.18 angstrom
Poole-Frenkel lowering Delta: 0.2437 eV
ratio Delta/E_I: 1.22
classical barrier E_I - Delta: -0.0437 eV
field where classical barrier vanishes: 0.674 MV/cm
E_I range, low end: 0.18 eV
E_I range, high end: 0.24 eV
Delta/E_I at low end of E_I: 1.35
Delta/E_I at high end of E_I: 1.02
Delta for field in basal plane: 0.2418 eV
high-frequency permittivity, rough: 6.6
Delta with high-frequency permittivity: 0.295 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
invalid rate factor exp(Delta/kT) at F: 1.24e+04
factor that removes all of E_I: 2.29e+03
low comparison field: 0.1 MV/cm
Delta at low field: 0.0771 eV
on-axis rate factor at low field: 19.7
angular mean rate factor at low field: 5
fitted hydrogenic hole mass: 1.38 electron masses
hydrogenic orbit radius: 3.71 angstrom
field in hydrogenic units: 0.0928
level shift in field: -0.00952 eV
tunnelling width: 0.0041 eV
lifetime at F: 161 fs
relative width shift, smaller basis: 9.4e-06
relative width shift, other angle: 1e-10
lifetime at F, high end of E_I: 1.43e+03 fs
lifetime at half of F: 5.33e+04 fs
shifted level: -0.21 eV
pass energy with sideways confinement: -0.182 eV
confined pass minus shifted level: 0.027 eV
same, half transverse mass: 0.05 eV
same, double transverse mass: 0.01 eV
pass shift on halving grid step: 3.5e-06 eV
doping: 1e+17 cm^-3
depletion width with peak field F: 5.53e+03 angstrom
relative field change over r_s: 0.0022
mean acceptor spacing: 215 angstrom
field of one neighbouring ion: 0.0032 MV/cm
breakdown field, rough: 3 MV/cm
F / breakdown field: 0.33
```
